\section*{Indium fraction for zero polarization charge in strained InAlN on GaN}

\section{Problem}

An In$_x$Al$_{1-x}$N film grows coherently along $+c$ on thick, strain-free, metal-polar (0001) GaN: the film adopts the in-plane lattice constant of GaN, and its top face is free of stress. Find the indium fraction at which the interface carries no polarization charge, and decide whether there is more than one.

Use the following constants, which are rounded and roughly typical of the nitrides. Polarization is positive along $+c$.

\begin{center}
\begin{tabular}{lccc}
 & AlN & InN & GaN\\
$a$ (nm) & 0.311 & 0.354 & 0.319\\
$P_{\rm sp}$ ($\mu$C/cm$^2$) & $-9.0$ & $-4.2$ & $-3.4$\\
$e_{31}$ ($\mu$C/cm$^2$) & $-60$ & $-55$ & --\\
$e_{33}$ ($\mu$C/cm$^2$) & 150 & 95 & --\\
$C_{13}$ (GPa) & 110 & 90 & --\\
$C_{33}$ (GPa) & 375 & 225 & --
\end{tabular}
\end{center}

Interpolate $a$, $e_{ij}$ and $C_{ij}$ linearly in $x$. For the spontaneous polarization of the alloy add a bowing term $b\,x(1-x)$ with $b=7.0\ \mu$C/cm$^2$.

The spontaneous values are measured from a zinc-blende reference. That reference contributes a fixed charge per interface cell. Film and GaN have the same cell area at a coherent interface, so this contribution drops out of the difference. The constant $e_{31}$ is taken as the derivative of polarization per actual area; the second variation treats the other convention.

\section{Hints}

\begin{enumerate}
\item Bound charge is $-\nabla\cdot\mathbf P$. Integrate it across the interface, and keep track of which side is subtracted.
\item The in-plane strain is imposed, but the strain along $c$ is not. Find it from the minimum of the elastic energy.
\item Start from the composition at which the film is lattice matched. The piezoelectric part vanishes there, and its derivative is simple.
\item To count the roots, clear the denominators and study the derivative of the resulting polynomial.
\end{enumerate}

\section{Solution}

\subsection{Charge and strain}

Let $z$ point from GaN into the film. The bound charge density is $\rho=-dP/dz$. Integrating from just below the interface to just above it gives
\begin{equation}
\sigma=-(P_{\rm film}-P_{\rm G})=P_{\rm G}-P_{\rm sp}(x)-P_{\rm pz}(x),
\label{sigma}
\end{equation}
where $P_{\rm G}=-3.4\ \mu$C/cm$^2$. The GaN is unstrained, so the whole piezoelectric discontinuity comes from the film. The charge vanishes when
\begin{equation}
[P_{\rm sp}(x)-P_{\rm G}]+P_{\rm pz}(x)=0 .
\end{equation}

With $a(x)=a_{\rm AlN}+x\,\Delta a$ and $\Delta a=a_{\rm InN}-a_{\rm AlN}=0.043$ nm, the in-plane strain of the film is
\begin{equation}
\varepsilon_1=\frac{a_{\rm G}-a(x)}{a(x)} .
\end{equation}
It is zero at
\begin{equation}
x_0=\frac{a_{\rm G}-a_{\rm AlN}}{\Delta a}=\frac{0.008}{0.043}=0.186 .
\end{equation}
For $x<x_0$ the film is stretched, and for $x>x_0$ it is compressed.

\subsection{Piezoelectric polarization}

For equal in-plane strains $\varepsilon_1=\varepsilon_2$, the elastic energy density of a hexagonal crystal is
\begin{equation}
u=(C_{11}+C_{12})\varepsilon_1^2+2C_{13}\varepsilon_1\varepsilon_3
+\tfrac12C_{33}\varepsilon_3^2 .
\end{equation}
Shear strains add positive squares without coupling to these terms, so they are zero at the minimum. The film is free to choose $\varepsilon_3$, hence
\begin{equation}
\frac{\partial u}{\partial\varepsilon_3}=2C_{13}\varepsilon_1+C_{33}\varepsilon_3=0
\quad\Rightarrow\quad
\varepsilon_3=-\frac{2C_{13}}{C_{33}}\varepsilon_1 .
\end{equation}
The constants $C_{11}$ and $C_{12}$ have dropped out because they multiply the imposed strain alone. The two in-plane strains each contribute $e_{31}\varepsilon_1$ to the polarization, so
\begin{align}
P_{\rm pz}&=2e_{31}\varepsilon_1+e_{33}\varepsilon_3=K\varepsilon_1,\\
K&=2\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).
\end{align}
Since $e_{31}<0$ while $e_{33}$, $C_{13}$ and $C_{33}$ are positive, $K$ is negative. Compression therefore produces a positive $P_{\rm pz}$.

\subsection{Why compression is needed}

In $\mu$C/cm$^2$ the spontaneous polarization of the alloy is
\begin{align}
P_{\rm sp}(x)&=-9.0(1-x)-4.2x+7.0x(1-x)\nonumber\\
&=-9.0+11.8x-7.0x^2,
\end{align}
so that
\begin{equation}
P_{\rm G}-P_{\rm sp}(x)=5.6-11.8x+7.0x^2 .
\label{spont}
\end{equation}
The discriminant of this quadratic is $11.8^2-4(7.0)(5.6)=-17.6$. It is negative, so the quadratic has no real zero and stays positive. The largest spontaneous polarization the alloy reaches is $-4.03\ \mu$C/cm$^2$, still below that of GaN. With these constants an unstrained film cannot match GaN at any composition. The margin is only 0.63 $\mu$C/cm$^2$, comparable to the uncertainties considered below, so this conclusion is less secure than the existence of a single root.

Tensile strain makes matters worse. For $x<x_0$ both discontinuities are negative, and both make $\sigma$ positive. The limit $x=0$, AlN on GaN, shows the sizes. There $K=-208\ \mu$C/cm$^2$ and $\varepsilon_1=0.008/0.311=0.0257$, so the strain adds 5.4 to the spontaneous 5.6, and $\sigma\approx11\ \mu$C/cm$^2$. Any zero must lie at $x>x_0$, where the two parts oppose each other.

\subsection{Number of roots}

Multiply $\sigma$ by the positive quantity $a(x)C_{33}(x)$. Since $a\varepsilon_1=a_{\rm G}-a$, the result is the polynomial
\begin{align}
F(x)={}&a\,C_{33}(P_{\rm G}-P_{\rm sp})\nonumber\\
&-2(a_{\rm G}-a)(e_{31}C_{33}-e_{33}C_{13}) .
\end{align}
With lengths in nm, stiffness in units of 100 GPa and polarization in $\mu$C/cm$^2$, the factors are
\begin{align}
a\,C_{33}&=(0.311+0.043x)(3.75-1.5x)\nonumber\\
&=1.16625-0.30525x-0.0645x^2,\\
e_{31}C_{33}-e_{33}C_{13}&=(-60+5x)(3.75-1.5x)\nonumber\\
&\quad-(150-55x)(1.1-0.2x)\nonumber\\
&=-390+199.25x-18.5x^2,\\
a_{\rm G}-a&=0.008-0.043x .
\end{align}
Multiplying out, with Eq.~(\ref{spont}) for the first bracket, gives
\begin{equation}
F=12.771-52.199x+28.836x^2-2.967x^3-0.452x^4 .
\end{equation}
Its second derivative, $57.67-17.80x-5.42x^2$, decreases with $x$ and still equals about 34 at $x=1$. It is thus positive on $0\le x\le1$, and $F'$ rises throughout that interval to its largest value,
\begin{equation}
F'(1)=-52.20+57.67-8.90-1.81\approx-5.2 .
\end{equation}
This is negative, so $F$ falls all the way from $F(0)=12.8$ to $F(1)=-14.0$. It crosses zero once. Because $F$ and $\sigma$ have the same sign, there is one composition of zero charge.

\subsection{Finding the root}

At lattice match the piezoelectric part is absent and
\begin{align}
P_{\rm sp}(x_0)&=-7.047\ \mu{\rm C/cm^2},\\
\sigma(x_0)&=-3.4+7.047=3.647\ \mu{\rm C/cm^2}.
\end{align}
Divided by the elementary charge, this is $2.28\times10^{13}$ cm$^{-2}$. Removing the misfit does not remove the charge.

For a Newton step we need the slope,
\begin{equation}
-\frac{d\sigma}{dx}=P_{\rm sp}'+K'\varepsilon_1+K\varepsilon_1',
\qquad
\varepsilon_1'=-\frac{a_{\rm G}\Delta a}{a^2}.
\end{equation}
At $x_0$ the middle term vanishes because $\varepsilon_1=0$. There $a=a_{\rm G}$, so $\varepsilon_1'=-\Delta a/a_{\rm G}$. The interpolated constants give $K(x_0)=-203.7\ \mu$C/cm$^2$, and
\begin{align}
-\sigma'(x_0)&=11.8-14.0x_0-K(x_0)\frac{\Delta a}{a_{\rm G}}\nonumber\\
&=9.20+203.7\,\frac{0.043}{0.319}=36.66\ \mu{\rm C/cm^2}.
\end{align}
About three quarters of the slope comes from strain. The Newton estimate is
\begin{equation}
x_1=x_0+\frac{\sigma(x_0)}{-\sigma'(x_0)}
=0.1860+\frac{3.647}{36.66}=0.2855 .
\end{equation}
Evaluating Eq.~(\ref{sigma}) at $x_1$ leaves $\sigma(x_1)=0.135\ \mu$C/cm$^2$. The straight line through the two computed points, with one more digit kept in the intermediate values, then gives
\begin{equation}
x_2=x_1+\sigma(x_1)\frac{x_1-x_0}{\sigma(x_0)-\sigma(x_1)}
=0.28553+0.1353\,\frac{0.09949}{3.512}=0.2894 .
\end{equation}
Numerical solution of $F(x)=0$ gives $x^*=0.2895$. The fourth digit serves to compare the methods; the material constants do not support it.

The cancellation can be read off at the root. There $a=0.32345$ nm, $\varepsilon_1=-1.376\%$ and $\varepsilon_3=+0.865\%$, and
\begin{align}
K&=2\left(-58.55-134.08\,\frac{104.21}{331.57}\right)
=-201.4\ \mu{\rm C/cm^2},\\
P_{\rm pz}&=(-201.4)(-0.01376)=+2.77\ \mu{\rm C/cm^2},\\
P_{\rm sp}-P_{\rm G}&=-6.17+3.40=-2.77\ \mu{\rm C/cm^2}.
\end{align}
The answer is
\begin{equation}
\boxed{x^*\approx0.29}
\end{equation}
on the compressive side, about 0.10 above lattice match.

\subsection{How far the number can be trusted}

A numerical derivative gives $-\sigma'(x^*)=33.8\ \mu$C/cm$^2$. A small extra film polarization $\delta P$ therefore moves the root by $-\delta P/33.8$, with $\delta P$ in $\mu$C/cm$^2$. Solving again with one constant changed at a time gives these shifts of $x^*$:
\begin{center}
\begin{tabular}{lr}
$P_{\rm sp}$ of GaN, $+0.5\ \mu$C/cm$^2$ & $+0.015$\\
$P_{\rm sp}$ of AlN, $+0.5\ \mu$C/cm$^2$ & $-0.011$\\
$b$, $+2\ \mu$C/cm$^2$ & $-0.012$\\
$e_{31}$, $+10\%$ in magnitude & $-0.005$\\
$e_{33}$, $+10\%$ & $-0.003$\\
$C_{13}$, $+10\%$ & $-0.003$
\end{tabular}
\end{center}
If these are independent uncertainties, the root of their summed squares is 0.02. This figure covers only the listed changes. Replacing the whole set of constants, including the bowing, can move the root by several hundredths, so for a real film 0.29 is a starting estimate. The rounding of the lattice constants, not included in this sum, matters too: raising $a$ of GaN by 0.0005 nm moves the root by $+0.009$. Smaller effects have also been left out. A quadratic piezoelectric term $B\varepsilon_1^2$ with a rough $B=600\ \mu$C/cm$^2$ shifts the root by $-0.003$. For heating by 200 K, take rough mismatches of $1.5\times10^{-6}$ K$^{-1}$ in thermal expansion and $3\times10^{-4}\ \mu$C/(cm$^2$\,K) in pyroelectric response. If the two contributions add, they make $0.12\ \mu$C/cm$^2$, a shift of 0.004 in magnitude.

At the charge-free composition the film is compressed by about 1.4\%, so it may not stay fully strained as it thickens. To estimate the thickness at which relaxation can begin, compare energies per length of a first edge dislocation with Burgers length $b_{\rm d}$, in an isotropic film of shear modulus $\mu$, Poisson ratio $\nu$ and thickness $h$. The misfit energy released is $2\mu\frac{1+\nu}{1-\nu}|\varepsilon_1|b_{\rm d}h$. The line costs $\frac{\mu b_{\rm d}^2}{4\pi(1-\nu)}[\ln(h/b_{\rm d})+1]$, where the 1 is a simple allowance for the core. Setting them equal gives
\begin{equation}
h=\frac{b_{\rm d}}{8\pi(1+\nu)|\varepsilon_1|}
\left[\ln\frac{h}{b_{\rm d}}+1\right].
\end{equation}
With $\nu=0.25$ and $b_{\rm d}=0.319$ nm the larger of the two numerical solutions at $x^*$ is $h\approx2$ nm; the smaller lies below one Burgers length and has no physical meaning. The estimate is sensitive to the core allowance: replacing the 1 by 2 gives about 3 nm. Barriers to forming dislocations are ignored, and where they are effective a thicker film can stay strained. If 10\% of the strain is lost, the reduced $P_{\rm pz}$ moves the root by $+0.009$; charge at the dislocation cores is not included in this figure and can shift the root by a comparable or larger amount.

\section{Two variations}

\subsection{Field in a film that misses the composition}

Let the indium fraction be $x^*-0.01$, with no free charge at the interface and no field in the GaN. What is the field $E$ in the film?

A field also strains a piezoelectric film. The condition of zero stress on the top face becomes
\begin{equation}
2C_{13}\varepsilon_1+C_{33}\varepsilon_3-e_{33}E=0,
\end{equation}
so $\varepsilon_3$ gains $e_{33}E/C_{33}$. Continuity of the electric displacement reads
\begin{equation}
P_{\rm G}=\epsilon_0\epsilon_rE+P_{\rm sp}+K\varepsilon_1+\frac{e_{33}^2}{C_{33}}E .
\end{equation}
Solving for the field and using Eq.~(\ref{sigma}),
\begin{equation}
E=\frac{\sigma}{\epsilon_0\epsilon_r+e_{33}^2/C_{33}} .
\end{equation}
Here $\epsilon_r$ is the permittivity at fixed strain; take $\epsilon_r=11$. The charge at this composition is $\sigma=0.340\ \mu$C/cm$^2$, or $2.12\times10^{12}$ cm$^{-2}$. The formula gives $E=0.33$ MV/cm, against 0.35 MV/cm without the feedback. An error of one percentage point in indium thus leaves a substantial field. Over about 90 nm it would drop 3 V, comparable to a nitride band gap, so in thick films free carriers can no longer be neglected. The numerator is the original $\sigma$, so the field vanishes at the original $x^*$ and the feedback does not move the root.

\subsection{Proper piezoelectric constants}

Suppose the tabulated $e_{31}$ is a proper constant, which describes the charge moved per material cell. How does the root change?

A proper constant gives the strain-induced change of polarization times cell area, divided by the unstrained cell area. If the unstrained film cell has area $A_0$, the strained one has $A=A_0(1+\varepsilon_1)^2$, and
\begin{equation}
P_{\rm film}A=A_0(P_{\rm sp}+K\varepsilon_1)
\ \Rightarrow\
P_{\rm film}=\frac{P_{\rm sp}+K\varepsilon_1}{(1+\varepsilon_1)^2}.
\end{equation}
Zero charge requires $P_{\rm sp}+K\varepsilon_1=P_{\rm G}(1+\varepsilon_1)^2$. At the old root $(1+\varepsilon_1)^2=0.9727$, so the right side is $-3.307$ instead of $-3.400\ \mu$C/cm$^2$. The left side must rise by 0.093, which takes $\delta x\approx0.093/33.8\approx0.003$. Solving the full condition numerically gives a shift of $+0.0028$, to $x=0.292$. This is small beside the 0.02 found from the listed changes of the constants, so with the tabulated values the answer remains 0.29.
